# Counting the strong hyperfine components of iodine molecular lines: test program

```python
"""
Result under test: a molecule with two identical spin-5/2 nuclei, lower state
0g+ and upper state 0u+, has 15 strong hyperfine components for even lower J
and 21 for odd lower J (J not too small).
Symbols: i nuclear spin; m1, m2 its projections; I total nuclear spin;
J rotational number; F total angular momentum, MF its projection;
n unit vector along the molecular axis; eqQ quadrupole coupling (MHz);
C spin-rotation constant (MHz).
Hyperfine energy of a level J (coupling to other J left out):
  sum over nuclei eqQ/(4i(2i-1)) [3(I_k.n)^2 - i(i+1)]  +  C I.J
Exchange sign of the spin state: -1 for even lower J, +1 for odd lower J.
"""
import numpy as np
from math import factorial, sqrt
from scipy.special import lpmv

i = 2.5
m = np.arange(i, -i - 1, -1)
d = len(m)
one = np.eye(d)
iz = np.diag(m)
ip = np.diag(np.sqrt(i*(i + 1) - m[1:]*(m[1:] + 1)), 1)
ix, iy = (ip + ip.T)/2, (ip - ip.T)/2j
total = [np.kron(s, one) + np.kron(one, s) for s in (ix, iy, iz)]
I2 = sum(s @ s for s in total).real
m_total = np.add.outer(m, m).ravel()
# z part plus half of each ladder part; the rotational factor selects the term
G1 = np.kron(iz + ix, one)
G2 = np.kron(one, iz + ix)

# exchange-adapted spin states, each with definite m1+m2
W = {1: [], -1: []}
for a in range(d):
    for b in range(a, d):
        ab = np.kron(one[a], one[b])
        ba = np.kron(one[b], one[a])
        if a == b:
            W[1].append(ab)
        else:
            W[1].append((ab + ba)/sqrt(2))
            W[-1].append((ab - ba)/sqrt(2))
W = {s: np.array(v).T for s, v in W.items()}


def axis(Jp, Mp, J, M):
    """<Jp Mp| n_z or n_x +- i n_y |J M>, the component fixed by Mp - M."""
    q = Mp - M
    if abs(M) > J or abs(Mp) > Jp or abs(q) > 1 or abs(Jp - J) != 1:
        return 0.0
    if Jp == J + 1:
        norm = (2*J + 1)*(2*J + 3)
        if q == 0:
            return sqrt(((J + 1)**2 - M*M)/norm)
        return -q*sqrt((J + q*M + 1)*(J + q*M + 2)/norm)
    norm = (2*J - 1)*(2*J + 1)
    if q == 0:
        return sqrt((J*J - M*M)/norm)
    return q*sqrt((J - q*M)*(J - q*M - 1)/norm)


def theta(J, M, x):
    """Normalized polar part of the spherical harmonic."""
    k = abs(M)
    c = sqrt((2*J + 1)/2*factorial(J - k)/factorial(J + k))
    return (-1)**(k if M < 0 else 0)*c*lpmv(k, J, x)


# matrix elements of n, and the sign of Y_JM under n -> -n, by quadrature
x, w = np.polynomial.legendre.leggauss(24)
for J in (3, 4):
    for M in range(-J, J + 1):
        flipped = (-1)**M*theta(J, M, -x)
        assert np.allclose(flipped, (-1)**J*theta(J, M, x), atol=1e-10)
        for Jp in (J - 1, J + 1):
            for Mp in range(max(-Jp, M - 1), min(Jp, M + 1) + 1):
                comp = x if Mp == M else np.sqrt(1 - x*x)
                num = np.sum(w*theta(Jp, Mp, x)*comp*theta(J, M, x))
                assert abs(num - axis(Jp, Mp, J, M)) < 1e-10

# exchange symmetry of each total spin I
spins = {}
for s in (1, -1):
    val = np.linalg.eigvalsh(W[s].T @ I2 @ W[s])
    Ival = np.rint((np.sqrt(1 + 4*np.abs(val)) - 1)/2).astype(int)
    assert np.allclose(Ival*(Ival + 1), val, atol=1e-9)
    spins[s] = sorted(set(Ival.tolist()))
    for I in spins[s]:
        assert np.sum(Ival == I) == 2*I + 1
assert spins[1] == [1, 3, 5] and spins[-1] == [0, 2, 4]
assert W[-1].shape[1] == i*(2*i + 1)
assert W[1].shape[1] == (i + 1)*(2*i + 1)


def levels(J, MF, sign, eqQ, C):
    """Energies, F values and states (product basis) for one MF."""
    M = MF - m_total
    n_states = d*d
    H = np.zeros((n_states, n_states))
    for Jp in (J - 1, J + 1):
        R = np.array([[axis(Jp, Mp, J, Mq) for Mq in M] for Mp in M])
        for G in (G1, G2):
            A = R*G
            H += 3*A.T @ A
    H -= 2*i*(i + 1)*np.eye(n_states)
    H *= eqQ/(4*i*(2*i - 1))
    dM = np.abs(np.subtract.outer(M, M))
    ladder = np.sqrt(np.maximum(J*(J + 1) - np.outer(M, M), 0))
    rot = np.where(dM == 0, M[None, :], np.where(dM == 1, ladder, 0))
    IJ = rot*(G1 + G2)
    H += C*IJ
    F2 = J*(J + 1)*np.eye(n_states) + I2 + 2*IJ
    assert np.max(np.abs(W[-sign].T @ H @ W[sign])) < 1e-8
    B = W[sign]
    E, v = np.linalg.eigh(B.T @ H @ B)
    U = B @ v
    f2 = np.einsum('ka,kl,la->a', U, F2, U)
    F = np.rint((np.sqrt(1 + 4*f2) - 1)/2).astype(int)
    assert np.max(np.abs(F*(F + 1) - f2)) < 1e-4
    return E, F, U


lower = dict(eqQ=-2000.0, C=0.005)
upper = dict(eqQ=-500.0, C=0.05)


def cg_squared(F, Fp):
    """Squared Clebsch-Gordan coefficient (F 0; 1 1 | Fp 1)."""
    return {1: (F + 2)/(2*(2*F + 1)), 0: 0.5,
            -1: (F - 1)/(2*(2*F + 1))}[Fp - F]


def spectrum(J, Jp):
    """All component strengths of the line J -> Jp, and the strong ones."""
    sign = -1 if J % 2 == 0 else 1
    E, F, U = levels(J, 0, sign, **lower)
    E0, _, _ = levels(Jp, 0, sign, **upper)
    Ep, Fp, Up = levels(Jp, 1, sign, **upper)
    assert np.allclose(E0, Ep, atol=1e-6)      # energy independent of MF
    assert np.min(np.diff(E)) > 1e-5 and np.min(np.diff(Ep)) > 1e-5
    D = np.array([axis(Jp, 1 - q, J, -q) for q in m_total])
    amp = Up.T @ (D[:, None]*U)/sqrt(2)
    S = np.zeros_like(amp)
    for a in range(len(Fp)):
        for b in range(len(F)):
            if abs(Fp[a] - F[b]) <= 1:
                c2 = cg_squared(F[b], Fp[a])
                S[a, b] = (2*Fp[a] + 1)*amp[a, b]**2/c2
            else:
                assert abs(amp[a, b]) < 1e-6
    assert abs(S.sum()/(len(F)*max(J, Jp)) - 1) < 1e-6
    rel = S/S.max()
    strong = rel > 0.1
    assert np.all(strong.sum(0) == 1) and np.all(strong.sum(1) == 1)
    lines = []
    for a, b in np.argwhere(strong):
        assert Fp[a] - F[b] == Jp - J
        lines.append((int(F[b] - J), Ep[a] - E[b]))
    pred = []
    scale = -(upper['eqQ'] - lower['eqQ'])/(8*i*(2*i - 1))
    slope = upper['C']*Jp - lower['C']*J
    for a in range(d):
        for b in range(a if sign == 1 else a + 1, d):
            q = m[a]**2 + m[b]**2
            off = scale*(3*q - 2*i*(i + 1)) + slope*(m[a] + m[b])
            pred.append((int(m[a] + m[b]), off, q))
    lines.sort()
    pred.sort()
    assert [t[0] for t in lines] == [t[0] for t in pred]
    table = [(k[0], k[1], p[1], p[2]) for k, p in zip(lines, pred)]
    return dict(count=int(strong.sum()), weakest=rel[strong].min(),
                weak=rel[~strong].max(), share=S[strong].sum()/S.sum(),
                table=table, U=U,
                error=max(abs(t[1] - t[2]) for t in table))


even, odd = spectrum(60, 61), spectrum(61, 62)
assert even['count'] == 15 and odd['count'] == 21
p_even, p_odd = spectrum(60, 59), spectrum(61, 60)
assert p_even['count'] == 15 and p_odd['count'] == 21

# large-J offsets: error below half the group spacing, and smaller at J = 120
spacing = 6*abs(upper['eqQ'] - lower['eqQ'])/(8*i*(2*i - 1))
far = spectrum(120, 121)
assert even['error'] < spacing/2 and odd['error'] < spacing/2
assert far['error'] < 0.65*even['error']

# six groups that do not overlap
groups = {}
for name, res in (('even', even), ('odd', odd)):
    g = {}
    for _, off, _, q in res['table']:
        g.setdefault(q, []).append(off)
    keys = sorted(g)
    assert len(keys) == 6
    for k1, k2 in zip(keys, keys[1:]):
        assert min(g[k1]) > max(g[k2])
    groups[name] = g

# mixing of I: largest weight of a single I in each lower level, J = 60
val, vec = np.linalg.eigh(I2)
weights = []
for I in spins[-1]:
    P = vec[:, np.abs(val - I*(I + 1)) < 1e-6]
    weights.append(np.sum((P.T @ even['U'])**2, axis=0))
purity = np.max(weights, axis=0).min()
assert purity < 0.95

print("Nuclear spin i =", i, "; spin states in all:", d*d)
print("Antisymmetric: I =", spins[-1], "states:", W[-1].shape[1])
print("Symmetric:     I =", spins[1], "states:", W[1].shape[1])
print("Lower eqQ, C (MHz):", lower['eqQ'], lower['C'])
print("Upper eqQ, C (MHz):", upper['eqQ'], upper['C'])
print("Hyperfine levels at small J (lower state):")
for J in range(8):
    s = -1 if J % 2 == 0 else 1
    # every integer F has exactly one MF = 0 state
    mz = np.einsum('ka,k,ka->a', W[s], m_total, W[s])
    count = int(np.sum(np.abs(mz) < J + 0.5))
    assert count == sum(min(2*I + 1, 2*J + 1) for I in spins[s])
    print(f"  J = {J}: {count} levels")
print("Pairs with F'-F = J'-J and equal I (mixing of I ignored):")
for J, Jp in ((4, 5), (4, 3), (5, 6), (5, 4), (6, 5), (7, 6)):
    s = -1 if J % 2 == 0 else 1
    count = 0
    for I in spins[s]:
        for F in range(abs(J - I), J + I + 1):
            count += abs(Jp - I) <= F + Jp - J <= Jp + I
    small = min(J, Jp)
    assert count == sum(min(2*I + 1, 2*small + 1) for I in spins[s])
    print(f"  J = {J} -> {Jp}: {count} pairs")
for label, r in (("60 -> 61", even), ("61 -> 62", odd),
                 ("60 -> 59", p_even), ("61 -> 60", p_odd)):
    print(f"Line {label}: {r['count']} strong components, "
          f"share of strength {100*r['share']:.3f} %")
    print(f"  relative strength: weakest strong {r['weakest']:.3f}, "
          f"strongest weak {r['weak']:.2e}")
print(f"Smallest leading I weight, lower J = 60: {purity:.3f}")
print("Line 60 -> 61: F-J, offset (MHz), large-J formula (MHz)")
for M, off, p, q in sorted(even['table'], key=lambda t: t[1]):
    print(f"  {M:3d} {off:9.2f} {p:9.2f}")
print("Groups: m1^2+m2^2, components and range (MHz), even; odd")
for q in sorted(groups['even']):
    e, o = groups['even'][q], groups['odd'][q]
    print(f"  {q:4.1f}: {len(e)}, {min(e):.1f} to {max(e):.1f}; "
          f"{len(o)}, {min(o):.1f} to {max(o):.1f}")
print(f"Largest formula error (MHz): J=60 {even['error']:.2f}, "
      f"J=61 {odd['error']:.2f}, J=120 {far['error']:.2f}")
gaps = [np.min(np.diff(sorted(t[1] for t in r['table'])))
        for r in (even, odd)]
print(f"Smallest line separation (MHz): J=60 {gaps[0]:.2f}, "
      f"J=61 {gaps[1]:.2f}")
print("success")
```

Printed output:

```
Nuclear spin i = 2.5 ; spin states in all: 36
Antisymmetric: I = [0, 2, 4] states: 15
Symmetric:     I = [1, 3, 5] states: 21
Lower eqQ, C (MHz): -2000.0 0.005
Upper eqQ, C (MHz): -500.0 0.05
Hyperfine levels at small J (lower state):
  J = 0: 3 levels
  J = 1: 9 levels
  J = 2: 11 levels
  J = 3: 17 levels
  J = 4: 15 levels
  J = 5: 21 levels
  J = 6: 15 levels
  J = 7: 21 levels
Pairs with F'-F = J'-J and equal I (mixing of I ignored):
  J = 4 -> 5: 15 pairs
  J = 4 -> 3: 13 pairs
  J = 5 -> 6: 21 pairs
  J = 5 -> 4: 19 pairs
  J = 6 -> 5: 15 pairs
  J = 7 -> 6: 21 pairs
Line 60 -> 61: 15 strong components, share of strength 99.874 %
  relative strength: weakest strong 0.877, strongest weak 1.18e-03
Line 61 -> 62: 21 strong components, share of strength 99.824 %
  relative strength: weakest strong 0.851, strongest weak 2.28e-03
Line 60 -> 59: 15 strong components, share of strength 99.870 %
  relative strength: weakest strong 0.875, strongest weak 1.22e-03
Line 61 -> 60: 21 strong components, share of strength 99.819 %
  relative strength: weakest strong 0.848, strongest weak 2.38e-03
Smallest leading I weight, lower J = 60: 0.381
Line 60 -> 61: F-J, offset (MHz), large-J formula (MHz)
    0   -375.07   -375.00
   -4   -164.98   -161.00
    1   -151.17   -147.25
   -1   -149.25   -152.75
    4   -135.32   -139.00
   -3    -54.62    -45.75
   -2    -44.54    -43.00
    2    -31.54    -32.00
    3    -21.15    -29.25
    0     74.48     75.00
   -2    177.22    182.00
   -1    179.44    184.75
    1    194.32    190.25
    2    197.62    193.00
    0    299.70    300.00
Groups: m1^2+m2^2, components and range (MHz), even; odd
   0.5: 1, 299.7 to 299.7; 3, 289.1 to 309.3
   2.5: 4, 177.2 to 197.6; 4, 161.3 to 211.1
   4.5: 1, 74.5 to 74.5; 3, 50.8 to 100.4
   6.5: 4, -54.6 to -21.2; 4, -56.3 to -22.4
   8.5: 4, -165.0 to -135.3; 4, -184.0 to -117.3
  12.5: 1, -375.1 to -375.1; 3, -398.5 to -352.0
Largest formula error (MHz): J=60 8.87, J=61 22.84, J=120 4.56
Smallest line separation (MHz): J=60 1.92, J=61 1.71
success
```
